Majority-carrier depletion by minority injection in relaxation semiconductors

**Q:** My n-type sample has a dielectric relaxation time longer than its carrier lifetime. I am told that injecting holes should then lower the electron density. In ordinary material it raises it. Which equations decide this?

**A:** The van Roosbroeck equations: continuity, drift-diffusion and Poisson. I take one dimension, Gaussian units, q > 0, and a field that drives holes toward +x when positive:

∂p/∂t = −(1/q) ∂Jp/∂x − R, Jp = qμp pE − qDp ∂p/∂x

∂n/∂t = +(1/q) ∂Jn/∂x − R, Jn = qμn nE + qDn ∂n/∂x

∂E/∂x = (4πq/ε)(p − n + n0 − p0)

R = (np − n0p0)/[τ0(n0 + p0)]

Here n0 and p0 are the equilibrium densities, and n0 − p0 is the fixed charge density divided by q. Carriers are nondegenerate, so D = μkT/q. One assumption will matter later: R removes an electron and a hole together, and no charge waits on a trap.

**Q:** How do you linearize?

**A:** Write n = n0 + δn, p = p0 + δp, E = E0 + E1, with E0 uniform. Dropping products of small quantities gives

R = (fn δp + fp δn)/τ0, fn = n0/(n0 + p0), fp = 1 − fn

∂(pE)/∂x = p0 ∂E1/∂x + E0 ∂δp/∂x

and similarly for nE. Poisson's equation gives ∂E1/∂x = (4πq/ε)Δ, where Δ = δp − δn. With σp = qμp p0, σn = qμn n0, σ = σp + σn and τD = ε/(4πσ), the hole field term becomes

μp p0 (4πq/ε)Δ = (σp/σ)Δ/τD.

Let primes denote x derivatives, vp = μpE0 and vn = μnE0. Then

∂δp/∂t = Dp δp″ − vp δp′ − (σp/σ)Δ/τD − R (1)

∂δn/∂t = Dn δn″ + vn δn′ + (σn/σ)Δ/τD − R (2)

Now let p0/n0 → 0 with τ0 and τD fixed. Then σn/σ → 1, fn → 1, and (2) becomes

∂δn/∂t = Dn δn″ + vn δn′ − δn/τD + δp(1/τD − 1/τ0). (3)

The last term is the cause you asked for. An injected hole attracts electrons at rate 1/τD, because it is charged, and consumes them at rate 1/τ0. If τD < τ0, screening electrons arrive first. If τD > τ0, electrons are consumed before replacements arrive.

**Q:** Diffusion and drift could still spoil that. Is there a case where you can show the sign?

**A:** Take a localized pulse of holes, injected without electrons into a long sample. Integrate (1) and (2) over x. The derivative terms vanish because δn and δp vanish far away. Let A and B be the integrals of δn and δp, divided by the number of holes injected per unit area. Initially A = 0 and B = 1. With Q = B − A and r = fnB + fpA,

dB/dt = −(σp/σ)Q/τD − r/τ0

dA/dt = +(σn/σ)Q/τD − r/τ0.

Subtracting gives dQ/dt = −Q/τD, so Q = exp(−t/τD). The combination fn(dB/dt) + fp(dA/dt) gives

dr/dt = cQ/τD − r/τ0

c = (fpσn − fnσp)/σ = n0p0(μn − μp)/[(μn n0 + μp p0)(n0 + p0)].

Try r = κ exp(−t/τD) + K exp(−t/τ0). Matching the first exponential requires −κ/τD = c/τD − κ/τ0, hence κ = cτ0/(τD − τ0). The initial value r = fn gives K = fn − κ. Since B = A + Q, we have r = A + fnQ, and therefore

A = (fn − κ)[exp(−t/τ0) − exp(−t/τD)]. (4)

To read the sign, write fn − κ = fn(τD − θτ0)/(τD − τ0), where

θ = 1 + c/fn = μn(n0 + p0)/(μn n0 + μp p0).

The difference of exponentials divided by τD − τ0 is negative in either regime. Thus electrons are depleted when τD > θτ0 and accumulate when τD < θτ0. The threshold is θ = 1 for equal mobilities or for p0/n0 → 0.

I tested (4) against the nonlinear equations in space and time, with μn/μp = 3, p0/n0 = 0.2 and a dose of 10⁻³ n0 times the pulse's rms width. Here θ = 1.125. For τD/τ0 = 0.25, 1.125 and 4, the largest difference was 2.1 × 10⁻⁵ per injected hole.

**Q:** What survives at late times in the two regimes?

**A:** If τD ≪ τ0, Q disappears first. Then A = B: the remaining excess is neutral and decays by recombination.

If τD ≫ τ0, the exp(−t/τ0) part disappears first. Equation (4) and B = A + Q leave A = (κ − fn)Q and B = (κ + fp)Q. For fixed densities κ → 0 as τ0/τD → 0, so

A/B → −fn/fp = −n0/p0.

This large ratio does not mean that one hole removes many electrons. It is large because few excess holes remain. The loss stays below about one electron per injected hole.

**Q:** Would a light pulse do the same?

**A:** Not in this integrated sense. A neutral pair pulse starts with A = B = 1, so Q = 0 at all later times and r(0) = fn + fp = 1. Then A = B = exp(−t/τ0), which is positive. Net depletion over the whole of a long sample requires injected charge. Locally it does not: in a field the pulse's electrons drift away, and the holes left behind consume background electrons. With the GaAs numbers given below at 1 kV/cm, a pulse of 10 μm rms width leaves a dip of about 4% of its initial peak, and a 0.4 mm region around it is short by 0.3 electron per pair after 5 ns.

**Q:** My contact injects continuously. What does the steady profile look like?

**A:** Use p0/n0 → 0 again and take E0 ≥ 0. The hole equation, Dp δp″ − vp δp′ − δp/τ0 = 0, has the decaying solution δp = P exp(−sx), with

Dp s² + vp s = 1/τ0, s > 0. (5)

P is now the excess hole density at the contact. Insert δn = ρδp into the steady form of (3):

ρ(Dn s² − vn s − 1/τD) + 1/τD − 1/τ0 = 0

ρ = (1/τD − 1/τ0)/(1/τD + vn s − Dn s²). (6)

When drift dominates, vp s ≈ 1/τ0 and vn s ≈ b/τ0, where b = μn/μp. Dropping Dn s² and multiplying above and below by τ0τD gives

ρ ≈ (τ0 − τD)/(τ0 + bτD).

It runs from +1 for τD ≪ τ0 to −1/b for τD ≫ τ0. The second limit is flux balance. With little relaxation, (3) gives vn δn′ = δp/τ0 = −vp δp′, so vn δn = −vp δp. Faster electrons need a smaller density deficit to carry the same missing flux.

**Q:** Equation (6) has a denominator that can change sign. Doesn't that ruin the rule?

**A:** It makes the contact part of the answer. Equation (3) also has an electron solution without excess holes, exp(−sD x), where sD is the positive root of Dn sD² − vn sD = 1/τD. The full profile is

δn = ρP exp(−sx) + [δn(0) − ρP] exp(−sD x). (7)

The denominator of (6) factors as Dn(sD − s)(s + g), where −g is the negative root of the same quadratic. If the contact holds δn(0) = 0, then

δn/P = (1/τD − 1/τ0)/[Dn(s + g)] × [exp(−sx) − exp(−sD x)]/(sD − s).

The last fraction is positive for x > 0 whichever of s and sD is larger. For this contact, the sign of δn is therefore that of 1/τD − 1/τ0, with or without a field.

A neutral contact, δn(0) = P, is different. For equal mobilities and E0 = 0, (5) gives Ds² = 1/τ0, so (6) gives ρ = 1 and (7) gives δn = δp. There is no depletion, even when τD > τ0.

I solved the nonlinear steady equations with P = 10⁻³ n0 and p0 = 10⁻⁴ n0. With δn(0) = 0 and b = 3, the rule held at τD/τ0 = 0.2 and 5, both at zero field and at E0 = (kT/q)/√(Dpτ0). At τD = 5τ0, the neutral contact with b = 1 and zero field gave no depletion; with b = 3 and that same nonzero field it did. The largest deviation from (7), or from the exponential hole profile, was 3.0 × 10⁻⁴ of P over all cases.

**Q:** How much field makes the result insensitive to the contact?

**A:** Far from the contact, the hole tail governs δn if it outlasts the contact layer, s < sD. For τD → ∞, sD = vn/Dn = qE0/kT. At s = sD, vp s = Dp s², so (5) becomes 2Dp s² = 1/τ0. The crossing field is

E0 = (kT/q)/√(2Dpτ0).

Raising E0 lowers s and raises sD, so the tail wins above this field. The contact still shapes the nearby layer.

**Q:** If electrons are depleted, does the conductivity fall?

**A:** Not necessarily, because holes have been added. In the tail

δσ = q(μp δp + μn δn) = qμp δp(1 + bρ).

The numerator of 1 + bρ is 1/τD + vn s − Dn s² + b/τD − b/τ0. Multiplying (5) by b gives b/τ0 = Dn s² + vn s, since bDp = Dn and bvp = vn. Hence

1 + bρ = [(1 + b)/τD − 2Dn s²]/(1/τD + vn s − Dn s²).

For s < sD the denominator is positive. The tail conductivity falls if Da s² τD > 1, where Da = 2DnDp/(Dn + Dp). This is a separate condition from electron depletion. It concerns the tail and does not fix the resistance of a whole device, where the contact layer and diffusion voltages also enter.

**Q:** Put in numbers. My material is semi-insulating GaAs.

**A:** Take rough typical values at 300 K: ε = 12.9, μn = 5000 and μp = 400 cm²/Vs, n0 = 5 × 10⁷ cm⁻³, p0 = 8 × 10⁴ cm⁻³ and τ0 = 10 ns. In engineering units ε/4π becomes εε₀, with ε₀ the vacuum permittivity:

σ = q(μn n0 + μp p0) = 4.01 × 10⁻⁸ S/cm

τD = εε₀/σ = 28.5 μs, τD/τ0 ≈ 2850.

Let E0 = 1 kV/cm, P = 10⁶ cm⁻³ and δn(0) = 0. The crossing field is 57 V/cm, so the hole tail dominates. Pure drift gives a tail length μpE0τ0 = 40 μm; with diffusion it is 40.3 μm. The contact layer is 0.26 μm long. The drift formula gives ρ = −1/12.5 = −0.080, and (6) gives −0.081.

The deepest electron change is −7.8 × 10⁴ cm⁻³, at 1.3 μm. That is 0.16% of n0. Here Da s² τD = 34, so the tail conductivity does fall, but 1 + bρ = −0.0125: the electron loss barely outweighs the added holes. The margin is fragile: a uniform electron excess of about 10³ cm⁻³ from the far contact, 2 × 10⁻⁵ of n0, would cancel it.

For a hole pulse, setting the time derivative of (4) to zero gives

t = [τDτ0/(τD − τ0)] ln(τD/τ0) = 80 ns,

when 0.995 electron is missing per injected hole. This assumes a long sample with the pulse far from any contact. At 1 kV/cm electrons drift 4 mm in 80 ns; in a shorter sample the deficit starts to leave through a contact earlier, and its peak is smaller. The pulse result is larger than the steady ratio because in the long sample the deficit has not yet reached a contact. In the steady case each deficit drifts out through the contact in about 40 μm/vn = 0.8 ns, while a hole lives 10 ns, so the total deficit is also only about 0.08 per hole present.

For comparison, keep the mobilities and lifetime but take n0 = 10¹⁵ cm⁻³ and 10 V/cm. Then τD = 1.43 ps and ρ = 1.001. Electrons accumulate almost one for one.

**Q:** Would I see that depletion in the real material?

**A:** These numbers do not support that expectation. The model lets a captured hole meet its electron immediately. In semi-insulating GaAs, deep centres far outnumber free carriers, and the captured hole can wait.

Let Nf centres per volume be filled with electrons and Ne empty, and let h be the additional empty ones. The net electron capture rate is Cn[n(Ne + h) − n1(Nf − h)], where n1 describes thermal emission and equilibrium requires n0Ne = n1Nf. To first order,

Rn = Cn[Ne δn + (n0 + n1)h].

After the free holes are captured, and for p0 → 0, integration over the pulse gives

dδn/dt = (h − δn)/τD − Rn, dh/dt = −Rn,

with δn and h now meaning integrated amounts. Subtraction shows that the charge h − δn decays at 1/τD. In that mode dδn/dt = −δn/τD, so the first equation reduces to Rn = h/τD, and

δn/h = [1/(CnτD) − (n0 + n1)]/Ne. (8)

Depletion needs Cn(n0 + n1)τD > 1: the dwell time 1/[Cn(n0 + n1)] must be shorter than τD. This is the time in which the extra empty centres would refill if the free-electron density stayed at n0; in the pulse, arriving electrons are captured too, and the trapped charge decays in τD. The condition fixes only the sign. However fast the capture, (8) limits the deficit to (n0 + n1)/Ne per extra empty centre, so a sizeable loss also needs Ne not much larger than n0 + n1.

Take round values Nf = 10¹⁶ cm⁻³, Ne = 10¹⁵ cm⁻³ and Cn = 10⁻⁸ cm³/s, with the hole capture coefficient also 10⁻⁸ cm³/s so that τ0 stays 10 ns. Then n0 + n1 = 5.5 × 10⁷ cm⁻³ and the dwell time is 1.8 s, far longer than 28.5 μs. The three-variable pulse calculation gives a largest free-electron change of +0.0034 per injected hole, and no negative value at the sampled times up to 10τD. The ideal loss of 0.995 has become a small gain. I have not calculated the steady profile with these centres, so the trap-free value of ρ should not be assigned to real GaAs.

**Q:** Could fast capture, or direct recombination, rescue the effect?

**A:** Fast capture alone cannot. In this example (8) needs Cn above 6.4 × 10⁻⁴ cm³/s just to make the sign negative. Compare the Langevin estimate for an electron and a hole drifting together. At separation a their relative speed is (μn + μp)q/(εa²); multiplying by the area 4πa² gives the coefficient

CL = 4πq(μn + μp)/ε = 7.6 × 10⁻⁴ cm³/s.

In GaAs this is only a generous upper limit. It treats the approach as drift, but an electron's mean free path, roughly 80 nm, far exceeds the 4 nm at which the attraction energy equals kT.

For a fixed centre only the electron moves, so the limit becomes 4πqμn/ε = 7.0 × 10⁻⁴ cm³/s, barely above the value needed. For p0 → 0 this limit equals 1/(n0τD). Equation (8) then allows a deficit of at most n1/Ne = n0/Nf = 5 × 10⁻⁹ electron per extra empty centre. At fixed n0 and Nf the bound does not depend on Ne. For a given centre, however, n1 is fixed by the level depth, so lowering Ne raises both n0 = n1Nf/Ne and the bound n1/Ne while τD shortens in proportion; even at Ne = 10¹³ cm⁻³ the bound is only 5 × 10⁻⁷.

Direct recombination would need a coefficient 1/[τ0(n0 + p0)] = 2.0 cm³/s, far above CL. If CL sets the limit, then for p0 → 0 the lifetime is at least 1/(CLn0) = τD μn/(μn + μp). So τD/τ0 cannot exceed 1 + μp/μn, which is 1.08 here. With these mobilities direct recombination can barely enter the relaxation regime, and a large τD/τ0 points to centres, whose stored charge must be included.

**Q:** Suppose I found a material in which the trap-free model held. What else would trouble the measurement?

**A:** For the same numbers, contacts and counting noise. In a 0.4 mm device electrons cross in 8 ns, much less than τD. The contacts can therefore control the electron density throughout, and the uniform background requires a contact that supplies n0. A contact that supplies moderately more raises the electron density throughout. At the 40 V used here, one that supplies many thousand times n0 drives space-charge-limited current instead.

Over an area of 1 mm², the whole tail holds about 40 injected holes and 3 missing electrons, while independent counting of the background electrons within one tail length gives an rms fluctuation of 45. A single snapshot would not show the deficit; repeated or long averaging would be needed.

Other corrections are smaller here. The tail charge changes the field by about 6 × 10⁻⁴ V/cm, and n0 is about 10⁻¹⁰ of the conduction-band effective density of states, so degeneracy is negligible. The applied field is a third of a rough 3 kV/cm onset for hot-electron transfer, so constant mobility is reasonable but not precise. The numerical output lists the remaining values.

Computed results

```
test: largest steady error, per dp(0): 3.0e-04
test: largest pulse error, per hole: 2.1e-05
test: pulse threshold tauD/tau0 (p0/n0=0.2, b=3): 1.125
EXAMPLE: rough values for semi-insulating GaAs
temperature: 300 K; kT/q: 25.85 mV
relative permittivity: 12.9
mobilities mu_n, mu_p: 5000, 400 cm2/Vs
n0, ni, p0: 5.0e+07, 2.0e+06, 8.0e+04 cm^-3
conductivity: 4.01e-08 S/cm
lifetime tau0: 10.0 ns
relaxation time tauD: 28.51 us
ratio tauD/tau0: 2851
STEADY INJECTION, dn(0)=0
field E0: 1.00 kV/cm; dp(0): 1.0e+06 cm^-3
hole tail length 1/s: 40.26 um
contact layer length 1/sD: 0.259 um
dn/dp in tail, p0 neglected: -0.0810
dn/dp in tail, p0 kept: -0.0810
drift-limit dn/dp: -0.0800
deepest dn: -7.790e+04 cm^-3
deepest dn relative to n0: -0.156 %
position of deepest dn: 1.31 um
tail conductivity factor 1+b*rho: -0.0125
Da*s^2*tauD: 33.7
field where s = sD (long tauD): 56.8 V/cm
PULSE OF HOLES, integrated over length
largest electron change per hole: -0.9953
time of largest change: 79.6 ns
dn/dp at t=tauD: -624.8; -n0/p0: -625.0
DOPED COMPARISON, same mobilities and tau0
n0: 1.0e+15 cm^-3; field: 10 V/cm
tauD: 1.43 ps; dn/dp in tail: 1.00122
RECOMBINATION CENTRE, round parameters
filled, empty centres: 1.0e+16, 1.0e+15 cm^-3
capture Cn, Cp: 1.0e-08, 1.0e-08 cm3/s
dwell time of captured hole: 1.82 s
largest free-electron change per hole: +3.44e-03
lowest free-electron change per hole: +1.6e-07
Cn needed for depletion: 6.4e-04 cm3/s
direct coefficient needed for tau0: 2.0e+00 cm3/s
Langevin coefficient: 7.6e-04 cm3/s
OTHER NEGLECTED EFFECTS
area: 1.0 mm2; device length: 0.40 mm
injected holes in tail: 40.3
missing electrons in tail: 3.3
rms electron count noise in 1/s: 45
electron transit time: 8.0 ns
field change bound: 6.1e-04 V/cm
E0 / rough hot-electron onset: 0.33
degeneracy measure n0/Nc: 1.1e-10
```
